# When does a drifting circular island become unstable under electromigration?: test program

```python
"""
Linear stability of a drifting circular single-layer island.

Result under test: with edge diffusion only, isotropic edge energy gamma and
isotropic edge mobility sigma, the circle of radius R loses stability when
    chi = f R^2 / (Omega gamma)  exceeds  chi_c = 2 / lambda_max(T),
    T[n, n+1] = T[n+1, n] = 1/(n (n+1)),  n = 2, 3, ...
f: force per edge atom along x, Omega: area per atom, theta: polar angle,
kappa: edge curvature, tau = R^4/(sigma Omega^2 gamma): unit of time.
The independent road is the full nonlinear edge law, differentiated and
integrated numerically without use of the mode matrix.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- nonlinear edge law on a periodic grid ----------
POINTS = 49
theta = 2 * np.pi * np.arange(POINTS) / POINTS
index = np.arange(POINTS)
gap = index[:, None] - index[None, :]
half_angle = np.pi * gap / POINTS
safe_sine = np.where(gap == 0, 1.0, np.sin(half_angle))
DIFF = np.where(gap == 0, 0.0, 0.5 * (-1.0) ** np.abs(gap) / safe_sine)
COS, SIN = np.cos(theta)[:, None], np.sin(theta)[:, None]


def radius_rate(r, force, omega=1.0, gamma=1.0, sigma=1.0, radius=1.0):
    """dr/dt at fixed theta, in the frame of the drifting circle.
    Each column of r is one island shape."""
    x, y = r * COS, r * SIN
    dx, dy = DIFF @ x, DIFF @ y
    ddx, ddy = DIFF @ dx, DIFF @ dy
    metric = np.sqrt(dx * dx + dy * dy)
    kappa = (dx * ddy - dy * ddx) / metric ** 3
    chemical_potential = omega * gamma * kappa
    current = sigma * (force * dx / metric
                       - (DIFF @ chemical_potential) / metric)
    normal_speed = -omega * (DIFF @ current) / metric
    drift = omega * sigma * force / radius
    return (normal_speed - drift * dy / metric) * metric / r


def jacobian(r, force, **parameters):
    """Derivative of radius_rate by complex steps."""
    step = 1e-20
    shapes = r[:, None] + 1j * step * np.eye(POINTS)
    return radius_rate(shapes, force, **parameters).imag / step


CUT = 14
modes = np.arange(-CUT, CUT + 1)
WAVES = np.exp(1j * np.outer(theta, modes))
shape_modes = np.abs(modes) >= 2


def mode_jacobian(force, radius=1.0, **parameters):
    matrix = jacobian(np.full(POINTS, radius), force,
                      radius=radius, **parameters)
    return WAVES.conj().T @ matrix @ WAVES / POINTS


def direct_spectrum(force, **parameters):
    matrix = mode_jacobian(force, **parameters)
    return np.linalg.eigvals(matrix[np.ix_(shape_modes, shape_modes)])


# ---------- derived formulas ----------
def derived_matrix(chi):
    n = modes.astype(float)
    matrix = np.diag(-n ** 2 * (n ** 2 - 1))
    for i in range(len(n)):
        for j in (i - 1, i + 1):
            if 0 <= j < len(n):
                matrix[i, j] = 0.5 * chi * (n[j] ** 2 - 1)
    return matrix


def critical_field(last_mode):
    n = np.arange(2, last_mode)
    link = 1.0 / (n * (n + 1.0))
    values, vectors = np.linalg.eigh(np.diag(link, 1) + np.diag(link, -1))
    return 2 / values[-1], vectors[:, -1]


def growth_rate(chi, last_mode=40):
    """Largest eigenvalue of the symmetric form, in units of 1/tau."""
    n = np.arange(2, last_mode + 1.0)
    neighbour = np.full(len(n) - 1, chi / 2)
    a = np.diag(-n ** 2) + np.diag(neighbour, 1) + np.diag(neighbour, -1)
    root = np.sqrt(n ** 2 - 1)
    return np.linalg.eigvalsh(root[:, None] * a * root[None, :])[-1]


chi_c, w = critical_field(40)

# the circle drifts rigidly, and the mode matrix follows from the edge law
assert np.max(np.abs(radius_rate(np.ones((POINTS, 1)), 7.3))) < 1e-7
matrix_error = 0.0
for chi in (-6.0, 4.0, 13.0):
    difference = mode_jacobian(chi) - derived_matrix(chi)
    matrix_error = max(matrix_error, np.max(np.abs(difference)))
assert matrix_error < 1e-5  # entries reach 4e4; round-off of four derivatives

# real, doubly degenerate spectrum, the same for both force directions
spectrum = direct_spectrum(12.0)
assert np.max(np.abs(spectrum.imag)) < 1e-4
ordered = np.sort(spectrum.real)[::-1]
assert abs(ordered[0] - ordered[1]) < 1e-4
assert ordered[1] - ordered[2] > 1.0
assert abs(np.max(direct_spectrum(-12.0).real) - ordered[0]) < 1e-4

# threshold from the edge law alone
chi_direct = brentq(lambda c: np.max(direct_spectrum(c).real), 8, 13,
                    xtol=1e-10)
assert abs(chi_direct - chi_c) < 1e-5

# truncation: monotone upper bounds and a two-sided bracket
truncations = [3, 4, 5, 6, 7, 8]
truncated = [critical_field(m)[0] for m in truncations]
assert np.all(np.diff(truncated) < 0)
assert abs(truncated[0] - 12) < 1e-10
assert abs(truncated[1] - 24 / np.sqrt(5)) < 1e-10
truncation_shift = abs(critical_field(20)[0] - chi_c)
assert truncation_shift < 1e-11


def continued_fraction(chi, last_mode, lower_closure):
    def q(n):
        return (chi / 2) ** 2 / (n * (n + 1)) ** 2
    value = 1 - 2 * q(last_mode) if lower_closure else 1.0
    for n in range(last_mode - 1, 1, -1):
        value = 1 - q(n) / value
    return value


lower = brentq(continued_fraction, 10, 11, args=(7, True), xtol=1e-13)
upper = brentq(continued_fraction, 10, 11, args=(7, False), xtol=1e-13)
assert lower < chi_c < upper and upper - lower < 1e-5

# growth rate close to threshold
n_w = np.arange(2, 2 + len(w))
b = w / n_w
slope = np.sum(n_w ** 2 * b ** 2) / np.sum(b ** 2 / (n_w ** 2 - 1))
small = 1e-4
slope_numeric = (growth_rate(chi_c * (1 + small))
                 - growth_rate(chi_c * (1 - small))) / (2 * small)
assert abs(slope / slope_numeric - 1) < 1e-5
critical_shape = b / (n_w ** 2 - 1)
critical_shape = critical_shape / critical_shape[0]


# nonlinear evolution on both sides of threshold
def evolved_rate(chi):
    start = 1e-5 * (np.cos(2 * theta) + 0.5 * np.sin(2 * theta))
    run = solve_ivp(
        lambda t, u: radius_rate(1 + u[:, None], chi)[:, 0],
        (0, 0.6), start, method="Radau", t_eval=[0.3, 0.6],
        jac=lambda t, u: jacobian(1 + u, chi), rtol=1e-7, atol=1e-12)
    assert run.success
    amplitude = np.abs(np.exp(-2j * theta) @ run.y)
    return np.log(amplitude[1] / amplitude[0]) / 0.3


evolved = {chi: evolved_rate(chi) for chi in (9.0, 12.0)}
for chi, rate in evolved.items():
    assert abs(rate / growth_rate(chi) - 1) < 5e-3  # finite amplitude
assert evolved[9.0] < 0 < evolved[12.0]

# ---------- example: copper-like (100) surface, rough typical values ----------
temperature = 500.0            # K
spacing = 0.255                # nm
omega = spacing ** 2           # nm^2
gamma = 0.8                    # eV/nm
charge_number = 20.0           # magnitude of the effective charge
resistivity = 3e-8             # ohm m
current_density = 1e11         # A/m^2
attempt_rate = 1e13            # 1/s
edge_barrier = 0.80            # eV, kink emission plus edge hop
terrace_barrier = 1.15         # eV, adatom formation plus terrace hop
kT = constants.k * temperature / constants.e
field = resistivity * current_density           # V/m
force = charge_number * field * 1e-9            # eV/nm
sigma = spacing * attempt_rate * np.exp(-edge_barrier / kT) / kT
critical_radius = np.sqrt(chi_c * omega * gamma / force)
material = dict(omega=omega, gamma=gamma, sigma=sigma)


def time_unit(radius):
    return radius ** 4 / (sigma * omega ** 2 * gamma)


tau_c = time_unit(critical_radius)
at_threshold = np.max(direct_spectrum(force, radius=critical_radius,
                                      **material).real)
assert abs(at_threshold * tau_c) < 1e-4
large_radius = 1.2 * critical_radius
large_chi = force * large_radius ** 2 / (omega * gamma)
large_rate = growth_rate(large_chi) / time_unit(large_radius)
direct_rate = np.max(direct_spectrum(force, radius=large_radius,
                                     **material).real)
assert abs(direct_rate / large_rate - 1) < 1e-5
drift_speed = omega * sigma * force / critical_radius

# ---------- sizes of neglected effects ----------
# terrace transport: decay of an n = 2 disturbance away from the edge;
# the ratio is exponential in the rough barriers: a terrace barrier lower by
# 0.1 eV raises it about tenfold, to order one
log_r = np.linspace(0, 8, 1601)
h = log_r[1]
inner = len(log_r) - 2
laplace = (np.diag(np.full(inner, -2 / h ** 2 - 4))
           + np.diag(np.full(inner - 1, 1 / h ** 2), 1)
           + np.diag(np.full(inner - 1, 1 / h ** 2), -1))
source = np.zeros(inner)
source[0] = -1 / h ** 2
u = np.linalg.solve(laplace, source)
edge_slope = (3 - 4 * u[0] + u[1]) / (2 * h)
assert abs(edge_slope - 2) < 1e-3
terrace_ratio = (2 * critical_radius / (2 * spacing)
                 * np.exp(-(terrace_barrier - edge_barrier) / kT))

# thermal shape fluctuation of the n = 2 mode, from the edge-length cost
trial = 1e-3
fixed_area = 1 / np.sqrt(1 + trial ** 2 / 2)
r_trial = fixed_area * (1 + trial * np.cos(2 * theta))
dr_trial = DIFF @ r_trial
extra_length = 2 * np.pi * (np.mean(np.hypot(r_trial, dr_trial)) - 1)
assert abs(extra_length / (1.5 * np.pi * trial ** 2) - 1) < 1e-3
fluctuation = np.sqrt(kT / (3 * np.pi * gamma * critical_radius))

# illustrative fourfold edge-energy anisotropy of 2 percent (kink models of
# Cu(100) edges at 500 K give a much wider stiffness range), and unequal
# edge barriers
energy_anisotropy = 0.02
edge_energy = 1 + energy_anisotropy * np.cos(4 * theta)
stiffness = edge_energy + DIFF @ (DIFF @ edge_energy)
barrier_difference = 0.05
mobility_ratio = np.exp(barrier_difference / kT)

# Joule heating: film on oxide on silicon, line much longer than wide
film, oxide, width, wafer = 100e-9, 100e-9, 1e-6, 5e-4   # m
k_oxide, k_silicon = 1.4, 100.0                           # W/(m K)
heat_flux = resistivity * current_density ** 2 * film
heating = heat_flux * (oxide / k_oxide + width
                       * np.log(2 * wafer / width) / (np.pi * k_silicon))
rate_change = edge_barrier * heating / (kT * temperature)
layer_height = spacing / np.sqrt(2)
layer_fraction = layer_height / (film * 1e9)

# ---------- output ----------
print(f"largest error of mode matrix: {matrix_error:.1e} (dimensionless)")
for m, value in zip(truncations, truncated):
    print(f"chi_c with modes 2..{m - 0}: {value:.8f}")
print(f"bracket, N = 7: {lower:.8f} to {upper:.8f}")
print(f"chi_c converged: {chi_c:.8f}")
print(f"shift of chi_c, N = 20 to 40: {truncation_shift:.1e}")
print(f"chi_c from nonlinear edge law: {chi_direct:.6f}")
print(f"lambda_max(T): {2 / chi_c:.8f}")
print("critical a_n/a_2, n=2..5:",
      " ".join(f"{v:.4f}" for v in critical_shape[:4]))
print(f"growth-rate slope d(rate)/d(chi/chi_c): {slope:.3f} /tau")
for chi in (0.0, 5.0, 9.0, 12.0):
    print(f"largest rate at chi = {chi:.0f}: {growth_rate(chi):.4f} /tau")
for chi, rate in evolved.items():
    print(f"rate from time integration, chi = {chi:.0f}: {rate:.4f} /tau")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"atom spacing: {spacing:.3f} nm; atom area: {omega:.5f} nm^2")
print(f"edge energy: {gamma:.2f} eV/nm")
print(f"effective charge number: {charge_number:.0f}")
print(f"resistivity: {resistivity * 1e8:.1f} microohm cm x "
      f"{100 * 1e6 / 1e8:.0f}")
print(f"current density: {current_density / 1e10:.0f} MA/cm^2")
print(f"electric field: {field / 100:.1f} V/cm")
print(f"force per edge atom: {force:.2e} eV/nm")
print(f"attempt rate: {attempt_rate:.0e} 1/s")
print(f"edge barrier: {edge_barrier:.2f} eV")
print(f"terrace barrier: {terrace_barrier:.2f} eV")
print(f"edge mobility sigma: {sigma:.3e} nm/(eV s)")
print(f"critical radius: {critical_radius:.1f} nm"
      f" = {10 * critical_radius:.0f} angstrom")
print(f"time unit tau at R_c: {tau_c / 3600:.2f} h")
print(f"drift speed at R_c: {drift_speed * 3600:.1f} nm/h")
print(f"radius 1.2 R_c: {large_radius:.1f} nm; chi: {large_chi:.3f}")
print(f"growth time (factor e) at 1.2 R_c: {1 / large_rate / 3600:.2f} h")
print(f"terrace/edge relaxation ratio, n = 2: {terrace_ratio:.3f}")
print(f"thermal rms edge displacement, n = 2 / R_c: {fluctuation:.4f}")
print(f"edge-energy anisotropy assumed: {energy_anisotropy:.2f}")
print(f"stiffness/gamma range: {stiffness.min():.2f}"
      f" to {stiffness.max():.2f}")
print(f"sqrt(stiffness/gamma) range (no bound on R_c): {np.sqrt(stiffness.min()):.2f}"
      f" to {np.sqrt(stiffness.max()):.2f}")
print(f"mobility ratio for {barrier_difference:.2f} eV barrier difference:"
      f" {mobility_ratio:.2f}")
print(f"film, oxide: {film * 1e9:.0f}, {oxide * 1e9:.0f} nm;"
      f" line width: {width * 1e9:.0f} nm")
print(f"wafer: {wafer * 1e3:.1f} mm; k oxide, silicon:"
      f" {k_oxide:.1f}, {k_silicon:.0f} W/(m K)")
print(f"Joule heating: {heating:.2f} K;"
      f" relative rate change: {rate_change:.3f}")
print(f"layer height / film thickness: {layer_fraction:.4f}")
print("all good")
```

Running it gives:

```
largest error of mode matrix: 1.1e-10 (dimensionless)
chi_c with modes 2..3: 12.00000000
chi_c with modes 2..4: 10.73312629
chi_c with modes 2..5: 10.65212602
chi_c with modes 2..6: 10.64936272
chi_c with modes 2..7: 10.64931604
chi_c with modes 2..8: 10.64931561
bracket, N = 7: 10.64931517 to 10.64931604
chi_c converged: 10.64931561
shift of chi_c, N = 20 to 40: 3.6e-15
chi_c from nonlinear edge law: 10.649316
lambda_max(T): 0.18780550
critical a_n/a_2, n=2..5: 1.0000 0.2817 0.0540 0.0074
growth-rate slope d(rate)/d(chi/chi_c): 25.275 /tau
largest rate at chi = 0: -12.0000 /tau
largest rate at chi = 5: -9.4673 /tau
largest rate at chi = 9: -3.5607 /tau
largest rate at chi = 12: 3.4530 /tau
rate from time integration, chi = 9: -3.5602 /tau
rate from time integration, chi = 12: 3.4525 /tau
temperature: 500 K; kT: 0.04309 eV
atom spacing: 0.255 nm; atom area: 0.06502 nm^2
edge energy: 0.80 eV/nm
effective charge number: 20
resistivity: 3.0 microohm cm x 1
current density: 10 MA/cm^2
electric field: 30.0 V/cm
force per edge atom: 6.00e-05 eV/nm
attempt rate: 1e+13 1/s
edge barrier: 0.80 eV
terrace barrier: 1.15 eV
edge mobility sigma: 5.112e+05 nm/(eV s)
critical radius: 96.1 nm = 961 angstrom
time unit tau at R_c: 13.70 h
drift speed at R_c: 74.7 nm/h
radius 1.2 R_c: 115.3 nm; chi: 15.335
growth time (factor e) at 1.2 R_c: 1.99 h
terrace/edge relaxation ratio, n = 2: 0.112
thermal rms edge displacement, n = 2 / R_c: 0.0077
edge-energy anisotropy assumed: 0.02
stiffness/gamma range: 0.70 to 1.30
sqrt(stiffness/gamma) range (no bound on R_c): 0.84 to 1.14
mobility ratio for 0.05 eV barrier difference: 3.19
film, oxide: 100, 100 nm; line width: 1000 nm
wafer: 0.5 mm; k oxide, silicon: 1.4, 100 W/(m K)
Joule heating: 2.80 K; relative rate change: 0.104
layer height / film thickness: 0.0018
all good
```
